# Why charging errors in electron-beam writing depend on exposure order: verification in Python

```python
# Result under test: charge left by earlier shots displaces later shots, so
# forward + reversed displacement = displacement by the final charge, and a
# sequentially written wide pad is shifted by (e|V0|/pv) * gap * ln(2) / pi
# in its interior, where the final charge alone gives no shift.
# V0: surface potential of the charged film; p, v: beam momentum and speed;
# gap: distance from surface to the grounded plate above it.
# reach(x): displacement at distance x from a potential step, over e|V0|/pv.
# Lengths are in mm and displacements in nm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import erf, k0

gap = 10.0
film_nm = 300.0
film = film_nm * 1e-6
film_eps = 3.0
pad = 40.0
stripe_length = 100.0
stripe = 0.1
beam_eV = 50e3
dose_uC = 20.0
retained_fraction = 5e-4
current_uA = 0.5
resistivity = 1e14          # ohm m, rough value for a good polymer insulator
breakdown_MV_cm = 1.0       # rough order for a polymer film
fog_share, fog_sd = 0.10, 5.0
plate, plate_eps = 6.35, 3.8

rest_eV = const.m_e * const.c**2 / const.e
pv_eV = beam_eV * (beam_eV + 2 * rest_eV) / (beam_eV + rest_eV)
sigma = dose_uC * 1e-2 * retained_fraction       # C/m2, magnitude
V0 = -sigma * film_nm * 1e-9 / (const.epsilon_0 * film_eps)
push = abs(V0) / pv_eV * 1e6                     # nm per mm of reach


def reach(x):
    return gap / np.pi * np.log1p(np.exp(-np.pi * np.abs(x) / gap))


def step_field(x, z):
    """Complex field of a unit potential on x<0, from a conformal map."""
    return 1 / (np.exp(np.pi * (x + 1j * z) / gap) - 1) / gap


# Height moment of the conformal field against the closed reach.
nodes, weights = np.polynomial.legendre.leggauss(500)
heights = gap * (nodes + 1) / 2
height_weights = gap * weights / 2
count = int(round(pad / stripe))
half_offsets = (np.arange(count) + 0.5) * stripe
field_reach = np.array([
    -np.sum(height_weights * heights * step_field(x, heights).imag)
    for x in half_offsets])
assert np.max(np.abs(field_reach - reach(half_offsets))) < 1e-7

# Full relativistic trajectory past a charged edge.
edge_distance = 2.0


def motion(z, state):
    shift, px, pz = state
    gamma = np.sqrt(1 + px**2 + pz**2)
    slope = V0 * step_field(edge_distance + shift, z) / rest_eV
    return [px / pz, slope.imag * gamma / pz, slope.real * gamma / pz]


p_start = np.sqrt((1 + beam_eV / rest_eV)**2 - 1)
path = solve_ivp(motion, (gap, 0), [0, 0, -p_start], method="DOP853",
                 rtol=1e-11, atol=1e-15)
trajectory_nm = path.y[0, -1] * 1e6
formula_nm = push * reach(edge_distance)
assert abs(trajectory_nm / formula_nm - 1) < 1e-4


# Layered electrostatics: one Fourier component by finite volumes.
def height_factor(k):
    u = k * gap
    if u < 1e-2:
        return u**2 / 6 - 7 * u**4 / 360
    return 1 - u / np.sinh(min(u, 500.0))


def surface_response(k, thickness, eps):
    return 1 / (k * (1 / np.tanh(k * gap) + eps / np.tanh(k * thickness)))


h, k_test = 0.05, 0.3
below, above = int(round(plate / h)), int(round(gap / h))
cell_eps = np.r_[np.full(below, plate_eps), np.ones(above)]
diagonal = ((cell_eps[:-1] + cell_eps[1:]) / h
            + k_test**2 * h * (cell_eps[:-1] + cell_eps[1:]) / 2)
matrix = (np.diag(diagonal) - np.diag(cell_eps[1:-1] / h, 1)
          - np.diag(cell_eps[1:-1] / h, -1))
source = np.zeros(below + above - 1)
source[below - 1] = 1
potential = np.linalg.solve(matrix, source)
surface = surface_response(k_test, plate, plate_eps)
gap_potential = np.r_[potential[below - 1:], 0]
moment = np.trapezoid(gap_potential * np.arange(above + 1) * h, dx=h) \
    if hasattr(np, "trapezoid") else \
    np.trapz(gap_potential * np.arange(above + 1) * h, dx=h)
assert abs(potential[below - 1] / surface - 1) < 5e-4
assert abs(moment / (surface * height_factor(k_test) / k_test**2) - 1) < 1e-3


def front_moment(thickness, eps):
    """Front displacement per e*sigma/(pv*epsilon_0), in mm squared."""
    def integrand(log_k):
        k = np.exp(log_k)
        return (height_factor(k) / k**2
                * surface_response(k, thickness, eps) * k)
    pieces = [quad(integrand, a, a + 4, epsabs=0, epsrel=1e-9)[0]
              for a in range(-16, 12, 4)]
    return sum(pieces) / np.pi


thin_moment = film / film_eps * gap * np.log(2) / np.pi
full_moment = front_moment(film, film_eps)
assert abs(full_moment / thin_moment - 1) < 2e-3

# Explicit writing, one stripe after another, with the conformal-field kernel.
separation = np.arange(count)[:, None] - np.arange(count)[None, :]
kernel = push * (field_reach[(np.abs(2 * separation - 1) - 1) // 2]
                 - field_reach[(np.abs(2 * separation + 1) - 1) // 2])


def write(orders, added_charge):
    charge = np.zeros(count)
    displacements = []
    for order, added in zip(orders, added_charge):
        landed = np.empty(count)
        for i in order:
            landed[i] = kernel[i] @ charge
            charge[i] += added
        displacements.append(landed)
    return np.array(displacements)


def forward(x):
    return push * (reach(0) - reach(x))


def backward(x):
    return push * (reach(pad - x) - reach(0))


def final(x):
    return push * (reach(pad - x) - reach(x))


centres = half_offsets
up = np.arange(count)
down = up[::-1]
sim_forward = write([up], [1])[0]
sim_backward = write([down], [1])[0]
sim_final = kernel @ np.ones(count)
grain = push * (reach(0) - reach(stripe / 2))    # finite stripe width
assert np.max(np.abs(sim_forward - forward(centres))) < 1.001 * grain
assert np.max(np.abs(sim_backward - backward(centres))) < 1.001 * grain
assert np.max(np.abs(sim_final - final(centres))) < 1e-5
assert np.max(np.abs(sim_forward + sim_backward - final(centres))) < 1e-5
mean_formula = push * (gap * np.log(2) / np.pi - gap**2 / (12 * pad))
assert abs(sim_forward.mean() - mean_formula) < 1.01 * grain
assert abs(sim_final.mean()) < 1e-9

# Several passes: charge growing evenly, or all laid down by the first pass.
middle = count // 2
order_part = forward(centres) - backward(centres)
same_middle = {}
for passes in (1, 2, 4):
    runs = write([up] * passes, [1 / passes] * passes)
    same_middle[passes] = runs.mean(axis=0)[middle]
    expected = final(centres) / 2 + order_part / (2 * passes)
    assert np.max(np.abs(runs.mean(axis=0) - expected)) \
        < 1.001 * grain / passes + 1e-5
first_stripe_span = np.ptp(runs[:, 0])
assert abs(first_stripe_span - 0.75 * abs(final(centres[0]))) < 1e-5
alternating = write([up, down] * 2, [0.25] * 4).mean(axis=0)
assert np.max(np.abs(alternating - final(centres) / 2)) < 1e-5
saturated = write([up, down] * 2, [1, 0, 0, 0]).mean(axis=0)
expected = final(centres) * (1 - 1 / 8) + order_part / 8
assert np.max(np.abs(saturated - expected)) < 1.001 * grain / 4 + 1e-5

# Random order: sampled mean and scatter against the formulas.
rng = np.random.default_rng(7)
times = rng.random((6000, count))
random_sd = {}
for i in (0, middle):
    samples = (times < times[:, i:i + 1]) @ kernel[i]
    sd_formula = np.sqrt(final(centres[i])**2 / 12 + np.sum(kernel[i]**2) / 6)
    assert abs(samples.mean() - final(centres[i]) / 2) \
        < 5 * sd_formula / np.sqrt(len(samples))
    assert abs(samples.std() / sd_formula - 1) < 0.05
    random_sd[i] = sd_formula

# Leakage while writing: an exponential memory of the written distance.
write_time = dose_uC * pad * stripe_length / 100 / current_uA
leak_time = const.epsilon_0 * film_eps * resistivity
memory = pad / write_time * leak_time


def push_density(s):
    return 1 / (1 + np.exp(np.pi * s / gap))


leak_ratio = quad(lambda s: push_density(s) * np.exp(-s / memory),
                  0, 20 * gap)[0] / reach(0)
earlier = np.arange(middle)
decay = np.exp(-(middle - earlier) * stripe / memory)
sim_ratio = kernel[middle, :middle] @ decay / kernel[middle, :middle].sum()
assert abs(sim_ratio - leak_ratio) < 3e-3

# Fogging: part of the charge lands in a wide Gaussian around each shot.
fog_reach = 2 * quad(lambda s: reach(s) * np.exp(-s**2 / (2 * fog_sd**2))
                     / (fog_sd * np.sqrt(2 * np.pi)), 0, 10 * fog_sd)[0]
fog_direct = quad(lambda s: push_density(s) * erf(s / (fog_sd * np.sqrt(2))),
                  0, 20 * gap)[0]
assert abs(fog_reach / fog_direct - 1) < 1e-6
fog_change = fog_share * (1 - fog_reach / reach(0))

# Charge spread through the film instead of lying on top (Poisson solve).
layers = 200
poisson = (2 * np.eye(layers) - np.eye(layers, k=1) - np.eye(layers, k=-1))
poisson[-1, -1] = 1
spread = np.full(layers, 1 / layers**2)
spread[-1] /= 2
top_sheet = np.zeros(layers)
top_sheet[-1] = 1 / layers
depth_ratio = (np.linalg.solve(poisson, spread)[-1]
               / np.linalg.solve(poisson, top_sheet)[-1])


# Unfinished stripe: sideways push along the stripe, bounded without ceiling.
def open_point_reach(r):
    return (np.arcsinh(gap / r) - gap / np.hypot(gap, r)) / (2 * np.pi)


open_direct = quad(lambda z: z**2 / (2 * np.pi * (z**2 + 1)**1.5), 0, gap)[0]
orders_n = np.arange(1, 200)
closed_point = -np.sum((-1.0)**orders_n * k0(orders_n * np.pi / gap)) / np.pi
assert abs(open_direct / open_point_reach(1.0) - 1) < 1e-8
assert 0 < closed_point < open_point_reach(1.0)
unfinished = 2 * quad(open_point_reach, 0, stripe / 2)[0] / reach(0)
end_loss = 2 * quad(lambda y: k0(np.pi * y / gap) / np.pi, stripe_length / 2,
                    stripe_length / 2 + 10 * gap, epsabs=0)[0] / reach(0)

# Fields and the comparison with a bare glass plate.
film_field = sigma / (const.epsilon_0 * film_eps) * 1e-8       # MV/cm
full_dose_field = film_field / retained_fraction
assert film_field < breakdown_MV_cm < full_dose_field
plate_gain = front_moment(plate, plate_eps) / full_moment
plate_same_pC = sigma * 1e8 / plate_gain
plate_volts = sigma / const.epsilon_0 / (1e3 / gap + plate_eps * 1e3 / plate)

plateau = push * reach(0)
print(f"beam energy {beam_eV/1e3:.0f} keV; pv {pv_eV/1e3:.2f} keV")
print(f"film {film_nm:.0f} nm, relative permittivity {film_eps:.1f}")
print(f"gap {gap:.0f} mm; pad {pad:.0f} mm x {stripe_length:.0f} mm")
print(f"stripe width {stripe:.1f} mm; number of stripes {count}")
print(f"dose {dose_uC:.0f} uC/cm2; retained fraction {retained_fraction:.1e}")
print(f"retained negative charge {sigma*1e5:.1f} nC/cm2")
print(f"surface potential V0 {V0:.3f} V")
print(f"e|V0|/pv {push*1e-6:.4e}")
print(f"reach at a step m(0) {reach(0):.4f} mm")
print(f"interior shift, one-way writing {plateau:.2f} nm")
print(f"trajectory {edge_distance:.0f} mm from edge {trajectory_nm:.4f} nm")
print(f"formula at the same place {formula_nm:.4f} nm")
print("position mm: forward, reversed, final-charge displacement in nm")
for x in (0, 2, 5, 10, 20, 30, 35, 38, 40):
    print(f"{x:3d}: {forward(x):7.2f} {backward(x):7.2f} {final(x):7.2f}")
print(f"pad mean, forward: simulated {sim_forward.mean():.2f} nm")
print(f"pad mean, forward: formula {mean_formula:.2f} nm")
print(f"pad mean, final charge: {abs(sim_final.mean()):.2f} nm")
for passes, value in same_middle.items():
    print(f"middle stripe, {passes} one-way passes: mean {value:.2f} nm")
print(f"middle stripe, 4 alternating passes: {alternating[middle]:.2f} nm")
print(f"same, all charge laid in pass 1: {saturated[middle]:.2f} nm")
print(f"first stripe, spread over 4 one-way passes: {first_stripe_span:.2f} nm")
print(f"random order, sd at first stripe: {random_sd[0]:.2f} nm")
print(f"random order, sd at middle stripe: {random_sd[middle]:.2f} nm")
print("neglected effects, relative to the interior shift:")
print(f"charge uniform in film depth: shift times {depth_ratio:.3f}")
print(f"beam current {current_uA:.1f} uA; writing time {write_time:.0f} s")
print(f"resistivity {resistivity:.0e} ohm m; leak time {leak_time:.0f} s")
print(f"leakage reduces shift by {100*(1-leak_ratio):.1f} %")
print(f"fog share {100*fog_share:.0f} %, spread sd {fog_sd:.0f} mm")
print(f"fogging reduces shift by {100*fog_change:.1f} %")
print(f"finite stripe width {100*grain/plateau:.2f} %")
print(f"unfinished stripe, push along it: at most {100*unfinished:.1f} %")
print(f"finite stripe length, at its middle {100*end_loss:.1e} %")
print(f"finite film thickness {100*abs(full_moment/thin_moment-1):.3f} %")
print(f"landing energy change / beam energy {abs(V0)/beam_eV:.1e}")
print(f"shift / gap (charge misplaced by shift) {plateau*1e-6/gap:.1e}")
print(f"film field {film_field:.4f} MV/cm")
print(f"rough breakdown field {breakdown_MV_cm:.0f} MV/cm")
print(f"film field if all dose stayed {full_dose_field:.0f} MV/cm")
print(f"bare glass {plate:.2f} mm, relative permittivity {plate_eps:.1f}")
print(f"bare glass: shift per charge larger by {plate_gain:.2e}")
print(f"bare glass: charge for same shift {plate_same_pC:.3f} pC/cm2")
print(f"bare glass, film's charge: linear potential {plate_volts/1e3:.1f} kV")
print("done: every assertion held")
```

Output:

```
beam energy 50 keV; pv 95.54 keV
film 300 nm, relative permittivity 3.0
gap 10 mm; pad 40 mm x 100 mm
stripe width 0.1 mm; number of stripes 400
dose 20 uC/cm2; retained fraction 5.0e-04
retained negative charge 10.0 nC/cm2
surface potential V0 -1.129 V
e|V0|/pv 1.1821e-05
reach at a step m(0) 2.2064 mm
interior shift, one-way writing 26.08 nm
trajectory 2 mm from edge 16.0873 nm
formula at the same place 16.0872 nm
position mm: forward, reversed, final-charge displacement in nm
  0:    0.00  -26.08  -26.08
  2:    9.99  -26.08  -16.09
  5:   18.97  -26.08   -7.11
 10:   24.49  -26.08   -1.59
 20:   26.01  -26.01    0.00
 30:   26.08  -24.49    1.59
 35:   26.08  -18.97    7.11
 38:   26.08   -9.99   16.09
 40:   26.08    0.00   26.08
pad mean, forward: simulated 23.32 nm
pad mean, forward: formula 23.62 nm
pad mean, final charge: 0.00 nm
middle stripe, 1 one-way passes: mean 25.72 nm
middle stripe, 2 one-way passes: mean 12.86 nm
middle stripe, 4 one-way passes: mean 6.43 nm
middle stripe, 4 alternating passes: 0.00 nm
same, all charge laid in pass 1: 6.43 nm
first stripe, spread over 4 one-way passes: 19.34 nm
random order, sd at first stripe: 7.54 nm
random order, sd at middle stripe: 1.68 nm
neglected effects, relative to the interior shift:
charge uniform in film depth: shift times 0.500
beam current 0.5 uA; writing time 1600 s
resistivity 1e+14 ohm m; leak time 2656 s
leakage reduces shift by 5.4 %
fog share 10 %, spread sd 5 mm
fogging reduces shift by 5.4 %
finite stripe width 1.13 %
unfinished stripe, push along it: at most 4.3 %
finite stripe length, at its middle 4.2e-06 %
finite film thickness 0.018 %
landing energy change / beam energy 2.3e-05
shift / gap (charge misplaced by shift) 2.6e-06
film field 0.0376 MV/cm
rough breakdown field 1 MV/cm
film field if all dose stayed 75 MV/cm
bare glass 6.35 mm, relative permittivity 3.8
bare glass: shift per charge larger by 7.72e+03
bare glass: charge for same shift 1.296 pC/cm2
bare glass, film's charge: linear potential 16.2 kV
done: every assertion held
```
